\section*{Scattering matrices for thick tunnel barriers, and where transfer matrices lose accuracy}

\section{A small wave behind a thick oxide}

An electron in silicon strikes a gate stack made of a thin SiO$_2$ layer and a thicker HfO$_2$ layer. Almost all of the wave is reflected; a very small part reaches the metal. For 1 nm of SiO$_2$ and 10 nm of HfO$_2$, the model treated below gives a transmission probability near $7\times10^{-23}$. Double-precision arithmetic can store such a number without difficulty. The question is whether a calculation that passes through many layers can reach it without first subtracting two large, nearly equal numbers.

Take one dimension, energy $E$, and layers of constant mass $m_j$, band edge $V_j$ and thickness $d_j$. The envelope function obeys
\begin{equation}
-\frac{\hbar^2}{2}\frac{d}{dx}\left(\frac1m\frac{d\psi}{dx}\right)+V\psi=E\psi .
\end{equation}
Integrating across an interface shows that $\psi'/m$ is continuous there, as is $\psi$. In layer $j$,
\begin{equation}
\psi=a e^{ik_jx}+b e^{-ik_jx},\quad
k_j=\frac{\sqrt{2m_j(E-V_j)}}{\hbar},\quad \operatorname{Im}k_j\ge0 .
\end{equation}
With time factor $e^{-iEt/\hbar}$ and $k_j>0$, $a$ belongs to the wave moving right. In a barrier $k_j=i\kappa_j$, and $a$ belongs to the wave decaying to the right. Let $y_j=k_j/m_j$, so that $y_j=i\eta_j$ with $\eta_j=\kappa_j/m_j$ in a barrier.

\section{One barrier by hand}

\subsection{Two interfaces and one layer}

At an interface from medium 1 to medium 2, send in a wave of amplitude 1 from the left. Continuity of $\psi$ and $\psi'/m$ gives
\begin{equation}
1+r=t,\qquad y_1(1-r)=y_2t .
\end{equation}
Inserting the first equation into the second gives $y_1-y_2=r(y_1+y_2)$, hence
\begin{equation}
r=\frac{y_1-y_2}{y_1+y_2},\qquad t=\frac{2y_1}{y_1+y_2}. \label{interface}
\end{equation}
Incidence from the right exchanges the labels: $r'=-r$ and $t'=2y_2/(y_1+y_2)$.

Choose equal masses and $E=V/2$, measured from the band edge of two identical leads. Then $\eta=y$, and the ratios $y_1:y_2$ at the two interfaces are $1:i$ and $i:1$. For the entrance interface $A$,
\begin{equation}
t_A=\frac{2}{1+i}=1-i,\qquad r'_A=-\frac{1-i}{1+i}=i .
\end{equation}
For the exit interface $B$,
\begin{equation}
r_B=\frac{i-1}{i+1}=i,\qquad t_B=\frac{2i}{i+1}=1+i .
\end{equation}

Crossing the layer multiplies an amplitude by $q=e^{-\kappa d}$. Include this crossing in $A$. Then $t_A=q(1-i)$, while $r'_A=iq^2$, because a wave reflected inside the barrier crosses it twice. Let $a$ be the amplitude arriving at $B$. It contains the directly transmitted wave and the part that was reflected by $B$ and again by $A$:
\begin{equation}
a=t_A+r'_Ar_Ba\quad\Rightarrow\quad
a=\frac{t_A}{1-r'_Ar_B}=\frac{q(1-i)}{1+q^2}.
\end{equation}
Multiplying by $t_B$ gives
\begin{equation}
t=\frac{(1+i)(1-i)q}{1+q^2}=\frac{2q}{1+q^2}=\frac1{\cosh\kappa d}. \label{hands}
\end{equation}
The small factor $q$ multiplies the result; it does not arise from a difference.

\subsection{The same barrier by transfer matrices}

A transfer matrix carries the pair $(a,b)$ from left to right. Matching gives $a_2+b_2=a_1+b_1$ and $a_2-b_2=(y_1/y_2)(a_1-b_1)$. Half the sum and half the difference give
\begin{equation}
I=\frac12\begin{pmatrix}1+s&1-s\\1-s&1+s\end{pmatrix},\qquad s=\frac{y_1}{y_2}. \label{step}
\end{equation}
Here $s=-i$ at the entrance and $s=i$ at the exit. Between them stands $\operatorname{diag}(q,1/q)$. The product is
\begin{align}
P&=\frac14\begin{pmatrix}1+i&1-i\\1-i&1+i\end{pmatrix}
\begin{pmatrix}q&0\\0&1/q\end{pmatrix}
\begin{pmatrix}1-i&1+i\\1+i&1-i\end{pmatrix}\nonumber\\
&=\begin{pmatrix}\cosh\kappa d&-i\sinh\kappa d\\ i\sinh\kappa d&\cosh\kappa d\end{pmatrix}.
\end{align}
For example, the upper left entry is $(2q+2/q)/4$ and the upper right one is $(2iq-2i/q)/4$.

No wave enters from the right, so $(t,0)^T=P(1,r)^T$. The second row gives $r=-P_{21}/P_{22}$, and the first then gives
\begin{equation}
t=P_{11}-\frac{P_{12}P_{21}}{P_{22}}
=\cosh\kappa d-\frac{\sinh^2\kappa d}{\cosh\kappa d}. \label{elim}
\end{equation}
Algebraically this is $1/\cosh\kappa d$, as before. Now set $q=10^{-5}$ and keep eight decimal digits. The two terms are
\begin{equation}
50000.000005\quad\hbox{and}\quad 49999.999985\ldots .
\end{equation}
Both round to $50000.000$, and their difference is zero. Equation \eqref{hands} gives $2.0000000\times10^{-5}$, correct to all eight digits.

\section{Composition in general}

Let part $A$ lie to the left of part $B$. Each has coefficients $r,t$ for incidence from the left and $r',t'$ for incidence from the right. With several coupled channels these are matrices, so their order is kept.

For a unit wave from the left, let $a$ and $b$ be the right-going and left-going amplitudes at the junction. Then $a=t_A+r'_Ab$ and $b=r_Ba$. With
\begin{equation}
D=1-r'_Ar_B ,
\end{equation}
we find $a=D^{-1}t_A$. The outgoing waves are $t_Ba$ on the right and $r_A+t'_Ab$ on the left:
\begin{align}
t&=t_BD^{-1}t_A,\label{tcomp}\\
r&=r_A+t'_Ar_BD^{-1}t_A .
\end{align}
For a unit wave from the right, $a=r'_Ab$ and $b=t'_B+r_Ba$. Substituting $b$ into the first equation gives $a=D^{-1}r'_At'_B$, and therefore
\begin{align}
r'&=r'_B+t_BD^{-1}r'_At'_B,\label{rpcomp}\\
t'&=t'_A\left(t'_B+r_BD^{-1}r'_At'_B\right).
\end{align}

The algorithm starts with $t=t'=1$, $r=r'=0$. At each interface it composes the accumulated matrix with that of the interface. It then crosses the new layer with $p=e^{ikd}$:
\begin{equation}
t\to pt,\qquad t'\to t'p,\qquad r'\to pr'p . \label{cross}
\end{equation}
For several channels $p$ is diagonal. Since $\operatorname{Im}k\ge0$, $|p|\le1$: no growing exponential is formed. After the last interface, the ratio of fluxes gives, for one channel and propagating leads,
\begin{equation}
T=\frac{y_R}{y_L}|t|^2 . \label{flux}
\end{equation}

For $N$ channels, let the columns of $F$ be the transverse mode vectors of a layer, and let $G=F\operatorname{diag}(k_n/m)$. Continuity reads $F_1(a_1+b_1)=F_2(a_2+b_2)$ and $G_1(a_1-b_1)=G_2(a_2-b_2)$. Putting the outgoing amplitudes on the left,
\begin{equation}
\begin{pmatrix}-F_1&F_2\\G_1&G_2\end{pmatrix}
\begin{pmatrix}b_1\\a_2\end{pmatrix}
=\begin{pmatrix}F_1&-F_2\\G_1&G_2\end{pmatrix}
\begin{pmatrix}a_1\\b_2\end{pmatrix}.
\end{equation}
Solving this system gives the blocks $r,t',t,r'$ of the interface. For $N=1$ it returns \eqref{interface}.

\section{Why the denominator is safe in a barrier}

The composition still contains the subtraction in $D$. For one channel, with $E$ below every band edge between propagating leads, $D$ can be bounded.

Consider the solution that is purely outgoing in the left lead, and define $\Lambda=\psi'/(m\psi)$. This solution carries a nonzero flux, so $\psi$ has no zero. Differentiation and the Schr\"odinger equation give
\begin{equation}
\Lambda'=\frac{(\psi'/m)'}{\psi}-\frac{(\psi'/m)\psi'}{\psi^2}
=\frac{2(V-E)}{\hbar^2}-m\Lambda^2 .
\end{equation}
Write $\Lambda=\lambda+i\mu$. In the left lead $\psi\propto e^{-ikx}$, so $\lambda=0$ at the entrance. Inside the barrier
\begin{equation}
\lambda'=\frac{2(V-E)}{\hbar^2}-m(\lambda^2-\mu^2).
\end{equation}
At $\lambda=0$ the right side is positive, so $\lambda$ cannot become negative. It is continuous across interfaces.

At the left edge of a barrier layer, let $\rho=a/b$ be the reflection seen by a wave travelling left. There $\Lambda=\eta(1-\rho)/(1+\rho)$, which inverts to
\begin{equation}
\rho=\frac{\eta-\Lambda}{\eta+\Lambda},\qquad
|\rho|^2=\frac{(\eta-\lambda)^2+\mu^2}{(\eta+\lambda)^2+\mu^2}\le1 .
\end{equation}
Crossing the layer twice gives $|r'_A|\le e^{-2\kappa d}$, hence
\begin{equation}
|D|\ge1-|r_B|e^{-2\kappa d}. \label{bound}
\end{equation}
In a thick layer the wave returning from the far side is negligible and $D$ is close to 1. Equation \eqref{tcomp} then multiplies factors, and small relative errors in factors add. An error inherited by $r'$ is multiplied, by \eqref{rpcomp} and \eqref{cross}, by $p^2t_Bt'_B/D^2$, so thick layers damp it.

The argument has two limits. In a propagating layer $|p|=1$ and the bound is lost: if both reflections are strong and in phase, $D$ becomes small, which is the condition for a resonance. At $k=0$ the functions $e^{ikx}$ and $e^{-ikx}$ coincide, so the amplitude basis itself fails. A slice whose band edge equals $E$ must be avoided or treated with a linear function. Accuracy also declines gradually as an edge approaches $E$: in a test stack, a 0.125 nm slice with its edge $10^{-8}$ eV above $E$ raised the relative error of composition to about $10^{-12}$.

\section{Which transfer formulas fail}

\subsection{One channel}

The size of the cancellation in \eqref{elim} follows from two properties of $P$. The determinant of \eqref{step} is $[(1+s)^2-(1-s)^2]/4=s$, while that of a layer crossing is 1. The ratios telescope to $\det P=y_L/y_R$. Also, for a real potential $\psi^*$ is a solution. In propagating leads conjugation exchanges the right-going and left-going amplitudes, which requires $P_{22}=P_{11}^*$.

Equation \eqref{elim} is $t=\det P/P_{22}$, so $|P_{11}|=(y_L/y_R)/|t|$. Rounding a term of this size leaves an absolute error of order $\varepsilon|P_{11}|$, where $\varepsilon$ is the machine precision. Relative to $t$,
\begin{equation}
\frac{|\delta t|}{|t|}\sim\frac{\varepsilon|P_{11}|}{|t|}
=\varepsilon\frac{y_L}{y_R|t|^2}=\frac{\varepsilon}{T}. \label{law}
\end{equation}
The last step uses \eqref{flux}. Elimination thus loses all digits when $T$ falls to about $\varepsilon$. The estimate counts only the final subtraction and describes stacks without a propagating layer inside. At a sharp resonance the error can be far larger than $\varepsilon/T$: two barriers with $\kappa d=10$ around a resonant well give $T=1$ but a relative error near $10^{-8}$, for elimination and composition alike.

This is not a failure of every transfer formula. The backward product $M$ carries amplitudes from right to left. With $b_R=0$, $a_L=M_{11}a_R$, and so
\begin{equation}
t=1/M_{11}.
\end{equation}
In a barrier the wanted solution grows in the direction of the march, and a rounding error cannot outgrow it. For one channel, with $E$ below every band edge between the leads, this formula is accurate until the exponentials overflow, provided no edge lies so close to $E$ that the amplitude basis nearly fails.

\subsection{Two channels}

With several channels $t=M_{11}^{-1}$ is a matrix inverse, and the cancellation returns. A small model shows how. Let two modes grow by $g_1=e^{\kappa_1d}$ and $g_2=e^{\kappa_2d}\gg g_1$, and let them be rotated by an angle $\theta$ relative to the lead channels. With $c=\cos\theta$, $s=\sin\theta$, and omitting interface factors,
\begin{equation}
M_{11}=\begin{pmatrix}c^2g_1+s^2g_2&cs(g_1-g_2)\\cs(g_1-g_2)&s^2g_1+c^2g_2\end{pmatrix}.
\end{equation}
The two products in its determinant are
\begin{align}
&c^2s^2(g_1^2+g_2^2)+(c^4+s^4)g_1g_2,\\
&c^2s^2(g_1^2+g_2^2)-2c^2s^2g_1g_2 .
\end{align}
Their difference is $(c^2+s^2)^2g_1g_2=g_1g_2$. Both contain the much larger term $c^2s^2g_2^2$, so rounding produces a relative error of order
\begin{equation}
\varepsilon c^2s^2\frac{g_2}{g_1}=\varepsilon c^2s^2e^{(\kappa_2-\kappa_1)d}. \label{two}
\end{equation}
The lost quantity is the transmission through the slowly decaying mode, which dominates the current. Without mixing, $cs=0$ and this loss disappears.

\section{The gate stack in numbers}

Use rough typical parameters. The masses, in units of the electron mass, are 0.92 (Si, the longitudinal mass, for the valleys normal to a (100) surface; the transverse mass 0.19 would double $T$), 0.5 (SiO$_2$), 0.2 (HfO$_2$) and 1 (gate). The band edges before bias, relative to silicon, are 3.1 eV and 1.5 eV in the oxides; the gate band bottom is fixed at $-5$ eV. The energy is 0.1 eV and the oxide bias is held at 1 V. Static permittivities 3.9 and 20 and continuity of the displacement give, for 10 nm of HfO$_2$,
\begin{equation}
F_{\rm SiO_2}=\frac{1\ {\rm V}}{(1+10\times3.9/20)\ {\rm nm}}=3.39\ {\rm MV/cm},
\end{equation}
and $F_{\rm HfO_2}=(3.9/20)F_{\rm SiO_2}=0.66$ MV/cm. At the gate the HfO$_2$ edge has fallen to 0.5 eV, still above $E$, so \eqref{bound} applies throughout.

The tilted bands are cut into slices of 0.125 nm with $V$ taken at the midpoint. Then $K=\sum_j\kappa_jd_j=25.5$, and
\begin{equation}
T=6.81\times10^{-23},\qquad e^{-2K}=7.06\times10^{-23}.
\end{equation}
The interface prefactor is therefore near 1 for this stack. The smallest $|D|$ is 0.995, far above the smallest value of the bound, 0.31. Both occur at the gate, where $|r_B|=1$. The bound allows for a strong reflection from the left, but the slices before the gate are nearly matched to one another, so $|r'_A|$ is only about 0.01.

Direct integration through the unsliced bands gives $6.80\times10^{-23}$. The relative staircase error is $8.2\times10^{-4}$, and $2.1\times10^{-4}$ with half the slice width. The ratio 3.9 is close to the 4 of a second-order method. Midpoint sampling removes the mean potential error in each slice, and the remaining sawtooth acts through the variation of the response across the slice.

Rounding is a separate matter. It was measured on the sliced stack against an 80-digit matrix exponential of the Schr\"odinger equation. The relative errors of $t$, at fixed bias, are:

\begin{center}
\begin{tabular}{rccc}
HfO$_2$ (nm) & $T$ & composition & elimination\\
2 & $9.1\times10^{-9}$ & $6\times10^{-16}$ & $3\times10^{-9}$\\
6 & $1.1\times10^{-15}$ & $1\times10^{-15}$ & $3\times10^{-2}$\\
10 & $6.8\times10^{-23}$ & $5\times10^{-16}$ & $3\times10^{6}$\\
14 & $3.3\times10^{-30}$ & $2\times10^{-15}$ & $5\times10^{13}$
\end{tabular}
\end{center}

At 10 nm, $\varepsilon/T=2.22\times10^{-16}/6.81\times10^{-23}=3.3\times10^6$, in agreement with \eqref{law}. Over 25 energies from 0.05 to 0.3 eV the median error is 0.64 of $\varepsilon/T$. The formula $1/M_{11}$ stays within about $1.4\times10^{-15}$ for all thicknesses computed, as the one-channel argument requires.

Two range limits remain. At 10 nm the computed $1-|r|^2$ is $7\times10^{-16}$, which is rounding noise ten million times larger than $T$; transmission must be read from $t$. For a flat 300 nm HfO$_2$ film the transfer product overflows. Composition returns $|r|=1.000000$, but $t$ underflows to zero, so its relative accuracy ends there too. The probability $T$, formed from $|t|^2$, underflows already near half that thickness, about 140 nm.

For two channels, remove the bias and add to HfO$_2$ a lateral potential $\sqrt2W\cos Gz$, with $z$ along the film, period $2\pi/G=1$ nm and $W=0.5$ eV. Keep only the two channels $1$ and $\sqrt2\cos Gz$, leaving out higher harmonics; their coupling is $2W\langle\cos^2Gz\rangle=W$. The decay constants are 2.68 and 6.86 nm$^{-1}$. At 12 nm, composition and the 80-digit calculation both give $T=4.434\times10^{-34}$, while inversion of $M_{11}$ gives $6.8\times10^{-41}$. A third channel changes the exact value to $4.436\times10^{-34}$. The upper mode lies about 7.5 eV above the HfO$_2$ band edge, far outside the range of an effective mass, so this case illustrates the rounding problem and does not describe a real film.

Equation \eqref{two} explains the size of this error. The square of a decay constant is proportional to the height of the mode's edge above $E$, which is about 1.4 eV for the lower mode. The squares have ratio 6.5, so the mode splitting is roughly $5.5\times1.4=7.7$ eV (7.6 eV from unrounded values). Rotating the diagonal matrix of mode edges by $\theta$ gives an off-diagonal element of magnitude $|cs|$ times the splitting. This element is $W$, so $c^2s^2\approx(0.5/7.7)^2=0.004$. At 12 nm $\varepsilon g_2/g_1=1.3\times10^6$, so the rounding error in the determinant exceeds its true value by about $5\times10^3$. The computed $T$ should be too small by the square, some $3\times10^7$; the actual factor is $6.5\times10^6$. This is one rounding sample; it changes with the order of operations, and only its order of magnitude is meaningful. With $W=0$ and 16 nm of HfO$_2$, the same inversion has a relative error of only $5\times10^{-15}$ in $T$.

\section{What the number means for a real stack}

Logic transistors use HfO$_2$ layers of roughly 2 nm, where elimination is still adequate in this one-channel model. Ten nanometres is thick for that use, and the fields of the example lie below the rough breakdown fields of both oxides, several MV/cm or more. Its $T$ is numerically accurate for the model but is not a leakage prediction. Changed one at a time, two-band dispersion in the gaps multiplies $T$ by 94 and an HfO$_2$ mass of 0.15 by 190. The first factor uses the energy-dependent mass in the matching condition; with the band-edge mass kept there it is about 130. An image force also raises $T$, but the classical image potential diverges at the conducting planes. The factor of 17 in the numerical output therefore depends on the slice width and is not a converged estimate: it is 25 at half the width, rises to several hundred for much finer slices, and then falls again. Averaging over a nondegenerate thermal supply at 300 K gives 13 times the value at 0.1 eV, with 98\% of the flow above 0.5 eV. The oxide field of the example, however, corresponds to a sheet charge of about $7\times10^{12}$ cm$^{-2}$, and an electron layer of that density in silicon is degenerate and quantized. A Fermi supply with the Fermi level 0.1 eV above the band edge, still without quantization, gives about 67 instead of 13. Real HfO$_2$ also contains traps. A trap halfway along the decay exponent replaces $e^{-2K}$ by steps of order $e^{-K}=8\times10^{-12}$, about $10^{11}$ times $T$. This crude scale omits trap density and capture rates, so it is not a leakage estimate either, but it suggests that traps can matter more than the changes of dispersion, mass and energy given above. The numerical output lists the remaining thicknesses and intermediate values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Machine precision eps = 2.220e-16
Electron energy above Si band edge = 0.1 eV; oxide bias = 1.0 V
Masses (m_e): Si 0.92, SiO2 0.5, HfO2 0.2, gate 1.0
Band edges (eV): SiO2 3.1, HfO2 1.5, gate -5.0
Permittivities: SiO2 3.9, HfO2 20.0; SiO2 1.0 nm; slice 0.125 nm
One channel; relative errors of t against 80 digits:
HfO2 nm | T | scattering | elimination | eps/T | 1/M11
  2 | 9.134e-09 | 5.6e-16 | 3.1e-09 | 2.4e-08 | 2.8e-16
  4 | 3.719e-12 | 6.8e-16 | 1.8e-05 | 6.0e-05 | 3.0e-16
  6 | 1.117e-15 | 1.3e-15 | 3.1e-02 | 2.0e-01 | 2.1e-16
  8 | 2.882e-19 | 1.1e-15 | 2.9e+02 | 7.7e+02 | 1.4e-15
 10 | 6.809e-23 | 4.8e-16 | 3.4e+06 | 3.3e+06 | 3.2e-16
 14 | 3.279e-30 | 2.0e-15 | 5.0e+13 | 6.8e+13 | 1.1e-15
10 nm: median elimination error / (eps/T), 25 energies = 0.64
10 nm: fields SiO2 3.39, HfO2 0.66 MV/cm
10 nm: K = sum kappa d = 25.502; exp(-2K) = 7.063e-23
10 nm: |t| = 3.1528e-12; T = 6.8087e-23; 1-|r|^2 = 6.7e-16
10 nm: smallest |D| = 0.9954; smallest bound = 0.3052
10 nm: T from unsliced bands = 6.8031e-23
Staircase relative error: 8.21e-04 at 0.125 nm, 2.11e-04 at 0.0625 nm; ratio 3.89
300 nm flat HfO2: transfer product finite? False; scattering |r| = 1.000000, |t| = 0.0e+00
Two channels, flat bands: period 1.0 nm, mixing 0.5 eV, lateral amplitude 0.707 eV
HfO2 decay constants = 2.679 and 6.856 per nm
HfO2 nm | T (80 digits) | T scattering | T from inverse M11 | eps exp(dkappa d)
   4 | 1.8206e-15 | 1.8206e-15 | 1.8206e-15 | 4.0e-09
   8 | 8.9845e-25 | 8.9845e-25 | 8.9836e-25 | 7.2e-02
  12 | 4.4337e-34 | 4.4337e-34 | 6.8247e-41 | 1.3e+06
  16 | 2.1880e-43 | 2.1880e-43 | 2.2581e-64 | 2.4e+13
16 nm without mixing: inverse-M11 relative error of T = 4.9e-15
Neglected effects, 10 nm case, as factors on T:
  two-band dispersion (gaps 9.0, 5.8 eV): 93.9
  HfO2 mass 0.15 instead of 0.2: 190
  image force (optical permittivity 4.0): 17.3; mid-stack shift -0.0227 eV
  thermal average at 300 K (kT = 0.02585 eV): 12.9
  thermal flow peaks at 0.885 eV; share above 0.5 eV = 0.981
  trap halfway along the exponent: exp(-K) = 8.40e-12, exp(-K)/T = 1.23e+11
\end{verbatim}
